\section*{Tetragonal distortion of cubic zirconia from a strain-renormalised quartic expansion}

\section{The frozen-cell error}

Suppose the soft oxygen mode of cubic zirconia is displaced in steps while the cubic cell is held fixed, and a quartic polynomial is fitted to the energy. The minimum of that polynomial is not the tetragonal phase. It has no axial strain, its displacement is too small, and so is its energy gain. In the model lattice used below, the frozen cell gives an oxygen displacement of 8.5 pm and a gain of 0.061 zJ per formula unit ($1\ \mathrm{zJ}=10^{-21}$ J). Letting the cell respond gives 13.8 pm and 0.160 zJ at the same order. The harmonic coefficient is the same in both cases; the quartic one is not.

The numbers belong to a rigid-ion fluorite lattice with the formal charges of zirconia, $+4e$ and $-2e$, and repulsion $\varphi(r)\propto e^{-r/\rho}$ on nearest cation--oxygen bonds. The chosen parameters are $a_0=510$ pm and $\rho=36.1$ pm; zero pressure fixes the strength of $\varphi$. Electronic polarisation, covalency and thermal motion are left out, so these are not predictions of measured zirconia values. The full set of values is in the numerical output.

\section{Simple case: one mode in a frozen cell}

The oxygens form a simple cubic lattice of spacing $d=a_0/2$, with integer indices $n_x,n_y,n_z$. The mode moves whole columns along $z$, neighbouring columns oppositely:
\begin{equation}
u_z=u\,(-1)^{n_x+n_y}.
\end{equation}
Its wave vector is equivalent to the X point $(0,0,2\pi/a_0)$. The crystal translation $(0,a_0/2,a_0/2)$ raises $n_y$ and $n_z$ by one and so reverses $u$. The energy is therefore even in $u$. Per formula unit, measured from the cubic crystal,
\begin{equation}
E=\tfrac12ku^2+\tfrac14bu^4 .
\label{eq:frozen}
\end{equation}
For $k<0<b$, the condition $u(k+bu^2)=0$ gives $u^2=-k/b$ and
\begin{equation}
E=-\frac{k^2}{2b}+\frac{k^2}{4b}=-\frac{k^2}{4b}.
\end{equation}

No other internal coordinate has been forgotten. In the distorted crystal each cation site keeps a fourfold rotoinversion about $z$, which forbids any force on the cation. Each oxygen column keeps a twofold axis, which forbids transverse forces. The rotoinversion, together with inversion followed by a translation that reverses $u$, relates all the oxygens, so their $z$ forces share the pattern of the mode. Forces computed in a distorted tetragonal cell pass this test.

\subsection{Where the negative $k$ comes from}

An oxygen has four bonds with $n_z^2=1/3$ for the bond direction. A bond contributes $\frac12u^2[\varphi''n_z^2+(\varphi'/r_0)(1-n_z^2)]$ at second order, so the four give a force constant $\frac43(\varphi''+2\varphi'/r_0)$ per oxygen.

The Coulomb part has two pieces. Moving one oxygen among fixed neighbours costs nothing at second order: the field-gradient tensor at its tetrahedral site is isotropic, and by Laplace's equation traceless, hence zero. What remains is the interaction between displacement dipoles. For charge $q$ its energy per oxygen is $-\frac12u^2Sq^2/(4\pi\varepsilon_0d^3)$, with
\begin{equation}
S=\sum_{\mathbf n\ne0}(-1)^{n_x+n_y}\,\frac{3n_z^2/n^2-1}{n^3}.
\end{equation}
The ion's own column gives $2\sum_{m\geq1}2/m^3=4\zeta(3)$. For a column at distance $R$ (in units of $d$), the summand is $\partial_z^2(1/r)$, and the periodic part of the column potential is $4\sum_mK_0(2\pi mR)\cos2\pi mz$. Differentiating twice at $z=0$,
\begin{equation}
S=4\zeta(3)-16\pi^2\!\!\sum_{(n_x,n_y)\ne0}\!\!(-1)^{n_x+n_y}\sum_{m\ge1}m^2K_0(2\pi mR)=5.354 .
\end{equation}
Most of $S$ comes from the column itself, whose dipoles lie head to tail. With two oxygens per formula unit,
\begin{equation}
k=2\left[\frac43\left(\varphi''+\frac{2\varphi'}{r_0}\right)-\frac{Sq^2}{4\pi\varepsilon_0d^3}\right].
\label{eq:k}
\end{equation}

The Coulomb energy $E_C$ per formula unit scales as $1/r$ and there are eight bonds, so zero pressure requires $-E_C/r_0+8\varphi'=0$. With $r_0=220.84$ pm and $E_C=-21.056$ aJ,
\begin{equation}
\varphi'=\frac{E_C}{8r_0}=-11.92\ \mathrm{nN},\qquad
\varphi''=-\frac{\varphi'}{\rho}=330.1\ \mathrm{N/m}.
\end{equation}
The repulsive part of $k$ is then 592.56 N/m and the dipolar part $-595.90$ N/m, leaving $k=-3.34$ N/m. The softness is a near cancellation of two large terms.

\textbf{Limit: the threshold.} Setting $k=0$ in \eqref{eq:k}, with $\varphi''=|\varphi'|/\rho$, gives
\begin{equation}
\frac{r_0}{\rho_c}=2+\frac{3}{4}\,\frac{Sq^2r_0}{4\pi\varepsilon_0d^3|\varphi'|}=6.141 .
\end{equation}
Since $\varphi'$ scales as $q^2$, scaling all charges together leaves this ratio unchanged. The example has $r_0/\rho=6.117$, just on the unstable side.

\section{First generalisation: one strain}

Now let the cell stretch along $z$ with its in-plane edges held, as in a film whose tetragonal axis is normal to the substrate. Define $g_\parallel=\partial k/\partial e_{zz}$, where $e$ is the linear stretch of a cell edge and $u$ remains a displacement in metres. Using fractional coordinates instead would change $g_\parallel$ by $2k$, a correction of higher order near the threshold. The reference crystal is stress-free, so no term linear in strain alone appears. With $\Omega=a_0^3/4$ the volume per formula unit,
\begin{equation}
E=\tfrac12ku^2+\tfrac14bu^4+\tfrac12g_\parallel u^2e_{zz}+\tfrac12\Omega C_{11}e_{zz}^2 .
\end{equation}
Stationarity in $e_{zz}$ gives $e_{zz}=-g_\parallel u^2/(2\Omega C_{11})$. At that strain the elastic energy is minus half the coupling energy, so the sum of the two is
\begin{equation}
\tfrac14g_\parallel u^2e_{zz}=-\frac{g_\parallel^2u^4}{8\Omega C_{11}}.
\end{equation}
This is proportional to $u^4$. Comparing it with $\frac14bu^4$,
\begin{equation}
b_f=b-\frac{g_\parallel^2}{2\Omega C_{11}} .
\label{eq:film}
\end{equation}
The coefficient $k$ is unchanged because the strain is itself of order $u^2$.

\textbf{Limit: a stiff crystal.} As $C_{11}\to\infty$ the strain vanishes and $b_f\to b$, which returns \eqref{eq:frozen}. The correction is negative for either sign of $g_\parallel$: the sign decides whether the cell lengthens or shortens, not whether it gains energy.

\section{Second generalisation: the free crystal}

With all edges free, let $g_\perp=\partial k/\partial e_{xx}=\partial k/\partial e_{yy}$. The added energy is
\begin{equation}
\begin{aligned}
E_s={}&\tfrac12u^2[g_\perp(e_{xx}+e_{yy})+g_\parallel e_{zz}]\\
&+\tfrac{\Omega}{2}\Big[C_{11}\sum_ie_{ii}^2+2C_{12}\sum_{i<j}e_{ii}e_{jj}\Big].
\end{aligned}
\end{equation}
If $C_{11}>C_{12}$ and $C_{11}+2C_{12}>0$, this has one minimum in the strains, and by symmetry it has $e_{xx}=e_{yy}$. Use the volume strain $\theta=\sum_ie_{ii}$ and the tetragonal strain $\tau=e_{zz}-e_{xx}$:
\begin{equation}
e_{xx}=\frac{\theta-\tau}{3},\qquad e_{zz}=\frac{\theta+2\tau}{3}.
\end{equation}
The squares add to $\sum e_{ii}^2=(\theta^2+2\tau^2)/3$. Since $2\sum_{i<j}e_{ii}e_{jj}=\theta^2-\sum e_{ii}^2$, the cross terms add to $2(\theta^2-\tau^2)/3$. Write $K=(C_{11}+2C_{12})/3$, $C_-=C_{11}-C_{12}$, $g_V=g_\parallel+2g_\perp$ and $g_T=g_\parallel-g_\perp$. Then
\begin{equation}
E_s=\frac{u^2}{6}\left(g_V\theta+2g_T\tau\right)+\frac{\Omega}{2}\left(K\theta^2+\frac23C_-\tau^2\right).
\end{equation}
The two strains have separated. Stationarity gives $g_Vu^2/6+\Omega K\theta=0$ and $g_Tu^2/3+\frac23\Omega C_-\tau=0$, hence
\begin{equation}
\theta=-\frac{g_Vu^2}{6\Omega K},\qquad
\tau=-\frac{g_Tu^2}{2\Omega C_-}.
\label{eq:strain}
\end{equation}
Again half of each coupling term survives:
\begin{equation}
E_s=\frac{g_Vu^2\theta}{12}+\frac{g_Tu^2\tau}{6}
=-\frac{g_V^2u^4}{72\Omega K}-\frac{g_T^2u^4}{12\Omega C_-}.
\end{equation}
Multiplying the coefficients by four gives the renormalised quartic coefficient
\begin{equation}
b^*=b-I-T,\qquad I=\frac{g_V^2}{18\Omega K},\qquad T=\frac{g_T^2}{3\Omega C_-}.
\label{eq:bstar}
\end{equation}
If $k<0<b^*$, the tetragonal distortion at leading order is
\begin{equation}
u_s^2=-\frac{k}{b^*},\qquad \Delta E=-\frac{k^2}{4b^*},\qquad
\frac ca=\frac{1+e_{zz}}{1+e_{xx}}\simeq1+\tau .
\end{equation}

\textbf{Limit: equal couplings.} If $g_\parallel=g_\perp$, then $T=0$ and $\tau=0$. The oxygens still break the cubic symmetry, but at this order the cell merely changes volume. The difference $c/a-1$ measures the anisotropy of the coupling, and its sign is that of $-g_T$.

\section{Numbers for the free crystal}

The lattice gives $g_\parallel=-1081.1$ N/m, $g_\perp=-234.2$ N/m, $C_{11}=623.4$ GPa, $C_{12}=124.0$ GPa and $K=290.5$ GPa. Thus $g_V=-1549.5$ N/m, $g_T=-846.9$ N/m, $C_-=499.4$ GPa and $\Omega=3.316\times10^{-29}\ \mathrm{m^3}$. In units of $10^{22}\ \mathrm{J/m^4}$,
\begin{equation}
b^*=4.578-1.384-1.444=1.750 .
\end{equation}
The volume and tetragonal strains contribute almost equally, and together they remove 62\% of the frozen-cell coefficient. Relaxing the lattice numerically over strain and extracting the quartic term gives the same 1.750. The amplitude and energy follow:
\begin{align}
u_s&=\sqrt{\frac{3.343\ \mathrm{N/m}}{1.750\times10^{22}\ \mathrm{J/m^4}}}=13.8\ \mathrm{pm},\\
\Delta E&=-\frac{(3.343\ \mathrm{N/m})^2}{4\times1.750\times10^{22}\ \mathrm{J/m^4}}=-0.160\ \mathrm{zJ}\;(-1.00\ \mathrm{meV}).
\end{align}
Equation \eqref{eq:strain} gives $\theta=0.51\%$ and $\tau=0.49\%$, so $c/a=1.0049$.

The sign of $g_V$ can be traced by hand. A uniform stretch changes $k$ at the rate $g_V$. Differentiating \eqref{eq:k} with respect to $\ln r$, with $\varphi'''=-\varphi''/\rho$ and the dipolar term scaling as $r^{-3}$,
\begin{equation}
\begin{aligned}
g_V&=\frac83\left(r_0\varphi'''+2\varphi''-\frac{2\varphi'}{r_0}\right)+3(595.9\ \mathrm{N/m})\\
&\simeq(-3337+1788)\ \mathrm{N/m}=-1549\ \mathrm{N/m}.
\end{aligned}
\end{equation}
On expansion the stabilising repulsion falls faster than the destabilising dipolar term. The mode softens, and the distorted crystal expands.

\textbf{Limit: approach to the threshold.} Minimising the full lattice energy over $u$ and the strains gives 14.1 pm, $c/a=1.0050$ and $-0.164$ zJ. Relative to the quartic law, $u^2$ is 3.7\% larger. At $k=-0.90$ N/m the excess is 1.0\%, so it shrinks in proportion to $k$, as expected from omitted terms of sixth order in $u$, counting strain as $u^2$. Extrapolated to $k=0$, the ratios of full to predicted $u^2$, $\theta$, $\tau$ and energy all equal one within $10^{-4}$.

\section{Return to the film}

Equation \eqref{eq:film} gives $b_f=1.7515\times10^{22}\ \mathrm{J/m^4}$, hardly above the free value of 1.7499 in the same units. Holding the in-plane edges costs almost nothing here because the free crystal barely moves them: $e_{xx}=(\theta-\tau)/3=0.008\%$. Volume expansion and tetragonal contraction nearly cancel in the plane. This is a property of these parameters, not of \eqref{eq:bstar}.

A misfit strain $e_m=e_{xx}=e_{yy}$ also changes $k$. Before the mode condenses, zero normal stress sets $e_{zz}=-(2C_{12}/C_{11})e_m$, so for an axis along the normal
\begin{equation}
\frac{dk}{de_m}=2\left(g_\perp-g_\parallel\frac{C_{12}}{C_{11}}\right)=-38\ \mathrm{N/m},
\end{equation}
a value the strained lattice reproduces. For an axis in the plane, one held edge couples through $g_\parallel$ and the other through $g_\perp$:
\begin{equation}
\frac{dk}{de_m}=g_\parallel+g_\perp-2g_\perp\frac{C_{12}}{C_{11}}=-1222\ \mathrm{N/m}.
\end{equation}
Its quartic coefficient is $b-g_\perp^2/(2\Omega C_{11})=4.45\times10^{22}\ \mathrm{J/m^4}$, since the free edge now couples through $g_\perp$. At zero misfit the normal axis therefore has the lower energy. Tension favours the in-plane axis. Equating $k^2/b$ for the two requires
\begin{equation}
3.343+1222\,e_m=\sqrt{\frac{4.45}{1.75}}\,(3.343+38\,e_m),
\end{equation}
or $e_m\simeq0.17\%$. This crossover is a leading-order comparison of two single-axis states. It has not been checked by full minimisation, and mixed states were not considered.

\section{Third generalisation: three arms}

The cubic crystal has three equivalent modes, with amplitudes $\delta_x,\delta_y,\delta_z$. The distortion found above is the stable one only if condensing one of them is best. Two equal amplitudes would also give a tetragonal cell, but a different structure, with its axis along the third direction. The three wave vectors add to a reciprocal-lattice vector, so translations permit $\delta_x\delta_y\delta_z$; inversion about a cation reverses every $\delta_i$ and forbids it. Translations reverse the amplitudes in pairs, which removes terms such as $\delta_x^2\delta_y\delta_z$. From here on $d$ denotes the quartic coupling between two arms, not the oxygen spacing. The quartic energy is then
\begin{equation}
E_4=\frac b4\sum_i\delta_i^4+\frac d2\sum_{i<j}\delta_i^2\delta_j^2
=\frac b4\Delta^2+\frac{d-b}{2}\sum_{i<j}\delta_i^2\delta_j^2,
\end{equation}
where $\Delta=\sum_i\delta_i^2$ and $\sum_i\delta_i^4=\Delta^2-2\sum_{i<j}\delta_i^2\delta_j^2$. The harmonic term depends on $\Delta$ alone. If $d>b$, with both coefficients relaxed, a single arm minimises $E_4$ at fixed $\Delta$.

Strain enters through $\theta$ and $e_i'=e_{ii}-\theta/3$. Arm $i$ couples as $\frac12\delta_i^2(g_V\theta/3+g_Te_i')$, and the elastic energy is $\frac\Omega2(K\theta^2+C_-\sum_ie_i'^2)$. Minimising over $\theta$ adds $-\frac I4\Delta^2$. Minimising over $e_i'$ with $\sum_ie_i'=0$ gives $e_i'=-g_T(\delta_i^2-\Delta/3)/(2\Omega C_-)$ and adds
\begin{equation}
-\frac{3T}{8}\Big(\sum_i\delta_i^4-\frac{\Delta^2}{3}\Big)
=-\frac T4\Big(\sum_i\delta_i^4-\sum_{i<j}\delta_i^2\delta_j^2\Big).
\end{equation}
So $b$ changes by $-I-T$, as before, and $d$ by $-I+T/2$. Strain raises $d-b$ by $3T/2$: arms along different axes want incompatible tetragonal strains.

One effect opposes this. A product such as $\delta_x\delta_z$ has the wave vector of the third X point and drives other ionic displacements there, which lowers $d$. In units of $10^{22}\ \mathrm{J/m^4}$, $d$ is 17.3 with everything clamped, 16.7 with strain relaxed, and 14.9 with the driven ions relaxed too. This far exceeds $b^*=1.75$, so one arm wins in this model.

\section{Where the result fails}

If $b^*\le0$, the quartic theory has no minimum at finite $u$. Higher-order terms must then bound the energy, and the transition can become discontinuous even though $b>0$. Sixth order is enough only if its coefficient, with strain relaxed, is positive; in this lattice it is negative. A positive frozen-cell coefficient thus does not show that the transition is continuous; within the quartic theory the comparison to make is $b$ against $I+T$. Even $b>I+T$ is not a guarantee, because higher-order terms can create a lower minimum at larger $u$.

The expansion also presumes that no competing mode condenses first. Because the soft branch is continuous in wave vector, its modes close to X are unstable too; distortions built from them are left out here. At $\Gamma$ and X the lowest remaining force constant of the model, for a displacement of unit norm, is $+26.7$ N/m, against $k/2=-1.67$ N/m for the soft mode in the same normalisation. Other wave vectors were not examined.

\section*{Calculated quantities}
\begin{verbatim}
cubic lattice constant a0 = 510.0 pm
repulsion range rho = 36.10 pm
bond length r0 = 220.84 pm
Coulomb energy per formula unit = -21.0561 aJ
alternating dipole sum S = 5.35358
critical r0/rho = 6.1406; example r0/rho = 6.1174
critical rho = 35.963 pm
repulsive part of k = 592.56 N/m
dipolar part of k = -595.90 N/m
force constant k = -3.343 N/m
clamped quartic b = 4.5778 e22 J/m^4
gpar = -1081.1 N/m
gperp = -234.2 N/m
C11 = 623.4 GPa
C12 = 124.0 GPa
bulk modulus K = 290.5 GPa
volume correction I = 1.3844 e22 J/m^4
tetragonal correction T = 1.4435 e22 J/m^4
free quartic b_free, formula = 1.7499 e22 J/m^4
free quartic b_free, relaxed lattice = 1.7498 e22 J/m^4
ratio b_free/b = 0.3823
clamped amplitude, quartic law = 8.55 pm
free amplitude, quartic law = 13.82 pm
free amplitude, full minimum = 14.08 pm
volume strain, quartic law = 0.5121 %; full = 0.5348 %
ezz-exx, quartic law = 0.4884 %; full = 0.5047 %
c/a, quartic law = 1.00488
c/a, full minimum = 1.00505
clamped energy change, quartic law = -0.0610 zJ
free energy change, quartic law = -0.1597 zJ = -0.997 meV
free energy change, full minimum = -0.1636 zJ = -1.021 meV
ratios full/quartic law: u^2, volume strain, ezz-exx, energy
  rho 36.00 pm, k -0.897 N/m: 1.0100, 1.0118, 1.0090, 1.0066
  rho 36.02 pm, k -1.388 N/m: 1.0155, 1.0183, 1.0139, 1.0103
  rho 36.10 pm, k -3.343 N/m: 1.0373, 1.0443, 1.0333, 1.0245
  extrapolated to k = 0: 1.0000, 0.9999, 1.0000, 1.0000
film quartic, formula = 1.7515 e22 J/m^4
film quartic, relaxed lattice = 1.7514 e22 J/m^4
film amplitude at zero misfit = 13.82 pm
dk/d(misfit), formula = -38.3 N/m
dk/d(misfit), relaxed lattice = -38.3 N/m
arm coupling d, all clamped = 17.3179 e22 J/m^4
arm coupling d, strain relaxed = 16.6552 e22 J/m^4
arm coupling d, ions relaxed = 15.6044 e22 J/m^4
arm coupling d, both relaxed = 14.9417 e22 J/m^4
d - b, both relaxed = 13.1918 e22 J/m^4
lowest other force constant (Gamma, X) = 26.70 N/m
\end{verbatim}
